# A failing check and its repair

Subject: The continuum string potential of an atomic row from Lindhard's standard potential.

```python
"""Continuum potential of an atomic row from Lindhard's standard potential.

Result under test (Hartree atomic units):
    V(R) = Z1*Z2*(1/R - 1/sqrt(R^2 + b^2)),  b^2 = 3*a^2
    row average U(r) = (Z1*Z2/d)*ln(1 + 3*a^2/r^2)
Z1, Z2: charge numbers of ion and row atom; a: screening length;
d: atomic spacing; r: distance from the row; z: coordinate along the row.
Also tested: Gauss's law for the row, the ripple along z, and the motion of
ions past discrete fixed atoms compared with motion in U.
"""
import numpy as np
from scipy.constants import physical_constants
from scipy.integrate import quad, solve_bvp, solve_ivp
from scipy.special import k0

HARTREE_EV = physical_constants["Hartree energy in eV"][0]
Z1, Z2, a, d = 5, 15, 0.3, 8.0
ZZ = Z1 * Z2
b2 = 3 * a**2
b = np.sqrt(b2)


def pair_potential(R):
    """Standard potential, written without subtractive cancellation."""
    S = np.sqrt(R**2 + b2)
    return ZZ * b2 / (R * S * (R + S))


def string_potential(r):
    return ZZ / d * np.log(1 + b2 / r**2)


def integrate_line(function):
    """Integral over the whole line of an even function of z."""
    near = quad(function, 0, 1, epsabs=1e-12, epsrel=1e-11, limit=300)[0]
    far = quad(function, 1, np.inf, epsabs=1e-12, epsrel=1e-11, limit=300)[0]
    return 2 * (near + far)


def row_potential(r, z, reach=1000):
    """Direct sum over the atoms of a long row."""
    n = np.arange(-reach, reach + 1)
    return np.sum(pair_potential(np.sqrt(r**2 + (z - n * d)**2)))


assert abs(pair_potential(0.7) - ZZ * (1/0.7 - 1/np.sqrt(0.49 + b2))) < 1e-11
print(f"Z1 = {Z1}, Z2 = {Z2}, a = {a} bohr, d = {d} bohr, b = {b:.4f} bohr")
print(f"Energy scale Z1*Z2/d = {ZZ/d:.4f} hartree")

# Average by line integral and by averaging the periodic sum over one period.
print("r (bohr) | U integral (hartree) | U formula (hartree) | U (eV)")
for r in (0.1, 0.3, 0.5, 1.0, 2.0):
    numeric = integrate_line(
        lambda z: pair_potential(np.sqrt(r**2 + z**2))) / d
    z_grid = (np.arange(400) + 0.5) * d / 400
    period_mean = np.mean([row_potential(r, z) for z in z_grid])
    formula = string_potential(r)
    assert abs(numeric - formula) < 1e-7
    assert abs(period_mean - formula) < 1e-6
    print(f"{r:.1f} | {numeric:.6f} | {formula:.6f} | "
          f"{formula*HARTREE_EV:.3f}")

# The two pieces diverge with the cutoff; their difference converges.
r = 0.5
print("At r = 0.5 bohr: cutoff L (bohr) | bare | screening | difference")
for L in (10.0, 100.0, 1000.0):
    pieces = []
    for shift in (0.0, b2):
        def inverse_distance(z):
            return 1 / np.sqrt(r**2 + shift + z**2)
        value = quad(inverse_distance, 0, 5, epsabs=1e-12)[0]
        value += quad(inverse_distance, 5, L, epsabs=1e-12, limit=300)[0]
        pieces.append(2 * value)
        closed = 2 * np.arcsinh(L / np.sqrt(r**2 + shift))
        assert abs(pieces[-1] - closed) < 1e-8
    difference = pieces[0] - pieces[1]
    print(f"{L:.0f} | {pieces[0]:.6f} | {pieces[1]:.6f} | {difference:.6f}")
assert abs(difference - np.log(1 + b2 / r**2)) < 1e-6
print(f"Limit ln(1+3a^2/r^2) = {np.log(1 + b2/r**2):.6f}")

# Limiting forms against the line integral.
for r, limit, name in (
        (0.01, ZZ / d * np.log(b2 / 0.01**2), "small-r"),
        (10.0, ZZ / d * b2 / 10.0**2, "large-r")):
    numeric = integrate_line(
        lambda z: pair_potential(np.sqrt(r**2 + z**2))) / d
    assert abs(limit / numeric - 1) < 0.003
    print(f"{name} form / integral at r = {r:g} bohr: {limit/numeric:.6f}")


# Electron density from Poisson's equation, then Gauss's law for the row.
def electron_density(R):
    return 3 * b2 / (4 * np.pi * (R**2 + b2)**2.5)


for R in (0.2, 0.6, 1.5):
    h = 1e-3
    values = [(R + k*h) / np.sqrt((R + k*h)**2 + b2) for k in (-1, 0, 1)]
    laplacian = (values[0] - 2*values[1] + values[2]) / h**2 / R
    expected = -4 * np.pi * electron_density(R)
    assert abs(laplacian - expected) < 1e-4 * (1 + abs(expected))

r = 0.5
enclosed = quad(lambda s: 2 * np.pi * s * integrate_line(
    lambda z: electron_density(np.sqrt(s**2 + z**2))), 0, r)[0]
assert abs(enclosed - r**2 / (r**2 + b2)) < 1e-8
gauss_force = 2 * ZZ / (d * r) * (1 - enclosed)
# Transverse impulse of one atom on a straight path, times speed over spacing.
impulse_force = integrate_line(lambda z: ZZ * r * (
    (r**2 + z**2)**-1.5 - (r**2 + z**2 + b2)**-1.5)) / d
slope_force = -(string_potential(r + 1e-5)
                - string_potential(r - 1e-5)) / 2e-5
assert abs(gauss_force - slope_force) < 1e-6
assert abs(impulse_force - slope_force) < 1e-6
print(f"Electron fraction inside r = 0.5 bohr: {enclosed:.6f}")
print(f"Force at 0.5 bohr, Gauss: {gauss_force:.6f} hartree/bohr")
print(f"Force at 0.5 bohr, impulses: {impulse_force:.6f} hartree/bohr")

# Ripple along the row: direct sum against the Fourier series.
g = 2 * np.pi * np.arange(1, 401) / d
print("r (bohr) | opposite atom | midway | average U (hartree)")
for r in (0.5, 1.0, 2.0, 4.0):
    direct = []
    for z in (0.0, d / 2):
        series = string_potential(r) + 4 * ZZ / d * np.sum(
            (k0(g * r) - k0(g * np.sqrt(r**2 + b2))) * np.cos(g * z))
        direct.append(row_potential(r, z))
        assert abs(series - direct[-1]) < 1e-6
    print(f"{r:.1f} | {direct[0]:.5f} | {direct[1]:.5f} | "
          f"{string_potential(r):.5f}")


# Thomas-Fermi screening, solved in s = sqrt(x) to remove the singularity.
def thomas_fermi(x_end):
    s = np.linspace(0, np.sqrt(x_end), 300)
    guess = (1 + s**2 / 5.24)**-3
    slope = -3 / 5.24 * (1 + s**2 / 5.24)**-4
    result = solve_bvp(
        lambda q, y: np.vstack((2*q*y[1], 2*np.maximum(y[0], 0)**1.5)),
        lambda left, right: np.array(
            [left[0] - 1, x_end * right[1] + 3 * right[0]]),
        s, np.vstack((guess, slope)), tol=1e-7, max_nodes=20000)
    assert result.success
    return lambda x: result.sol(np.sqrt(x))[0]


def lindhard_screening(x):
    return 1 - x / np.sqrt(x**2 + 3)


tf = thomas_fermi(400.0)
tf_small_box = thomas_fermi(200.0)
print("x=R/a | screening TF | Lindhard || row d*U/(Z1*Z2) TF | Lindhard")
for x in (0.5, 1.0, 2.0, 5.0, 10.0):
    assert abs(tf(x) - tf_small_box(x)) < 1e-5
    row_tf = 2 * quad(lambda t: tf(np.sqrt(x*x + t*t)) / np.sqrt(x*x + t*t),
                      0, 300, points=[1, 5, 20, 80], limit=300)[0]
    print(f"{x:.1f} | {tf(x):.4f} | {lindhard_screening(x):.4f} || "
          f"{row_tf:.4f} | {np.log(1 + 3/x**2):.4f}")
x_grid = np.linspace(0, 20, 2001)
largest_gap = np.max(np.abs(tf(x_grid) - lindhard_screening(x_grid)))
assert largest_gap < 0.15
print(f"Largest screening difference for x from 0 to 20: {largest_gap:.4f}")

# Ions past discrete fixed atoms. Path variable = initial speed times time,
# so that acceleration = force/(2*energy) and the ion mass drops out.
neighbours = np.arange(-6, 7)
start_r = 3.0


def closest_distance(energy, sine, phase):
    """Turning distance from the row, or zero if the ion crosses the row."""
    def motion(_, y):
        x, z, vx, vz = y
        dz = z - (np.rint(z / d) + neighbours) * d
        R2 = x*x + dz*dz
        factor = ZZ * (R2**-1.5 - (R2 + b2)**-1.5) / (2 * energy)
        return [vx, vz, x * factor.sum(), (dz * factor).sum()]

    def turned(_, y):
        return y[2]

    def crossed(_, y):
        return y[0]
    turned.terminal = crossed.terminal = True
    turned.direction, crossed.direction = 1, -1
    path = solve_ivp(
        motion, (0, 5 * start_r / sine + 100),
        [start_r, phase * d, -sine, np.sqrt(1 - sine**2)],
        method="DOP853", rtol=1e-8, atol=1e-10, max_step=1.0,
        events=(turned, crossed))
    assert path.status == 1
    return path.y_events[0][0][0] if len(path.t_events[0]) else 0.0


phases = np.arange(12) / 12
outcomes = {}
print(f"Ions start at r = {start_r} bohr, {len(phases)} phases per case")
for name, energy, ratio in (("fast, small angle", 20000.0, 0.5),
                            ("slow, same E_perp", 500.0, 0.5),
                            ("fast, large angle", 20000.0, 1.5)):
    sine_scale = np.sqrt(2 * ZZ / (energy * d))
    sine = ratio * sine_scale
    E_perp = energy * sine**2 + string_potential(start_r)
    r_min = b / np.sqrt(np.expm1(E_perp * d / ZZ))
    found = np.array([closest_distance(energy, sine, p) for p in phases])
    outcomes[name] = (r_min, found)
    print(f"{name}: E = {energy:.0f} hartree = "
          f"{energy*HARTREE_EV/1000:.1f} keV")
    print(f"  sin(psi_1) = {sine_scale:.5f}, sin(psi) = {sine:.5f}, "
          f"psi = {np.degrees(np.arcsin(sine)):.3f} deg")
    print(f"  E_perp = {E_perp:.4f} hartree, d*sin(psi) = {d*sine:.4f} bohr")
    print(f"  continuum r_min = {r_min:.4f} bohr; discrete "
          f"{found.min():.4f} to {found.max():.4f} bohr")
    print(f"  ions crossing the row: {np.sum(found == 0)}")

r_min, fast = outcomes["fast, small angle"]
slow = outcomes["slow, same E_perp"][1]
steep = outcomes["fast, large angle"][1]
assert np.max(np.abs(fast / r_min - 1)) < 0.02
assert np.ptp(slow) > 5 * np.ptp(fast)
assert np.any(steep == 0)
print(f"Largest fast small-angle deviation from continuum: "
      f"{100*np.max(np.abs(fast/r_min - 1)):.3f} percent")
print(f"Row potential at that r_min: opposite atom "
      f"{row_potential(r_min, 0):.3f}, midway "
      f"{row_potential(r_min, d/2):.3f} hartree")
print("PASS")
```

It fails:

```
Z1 = 5, Z2 = 15, a = 0.3 bohr, d = 8.0 bohr, b = 0.5196 bohr
Energy scale Z1*Z2/d = 9.3750 hartree
r (bohr) | U integral (hartree) | U formula (hartree) | U (eV)
0.1 | 31.239417 | 31.239417 | 850.068
0.3 | 12.996510 | 12.996510 | 353.653
0.5 | 6.865949 | 6.865949 | 186.832
1.0 | 2.240783 | 2.240783 | 60.975
2.0 | 0.612370 | 0.612370 | 16.663
At r = 0.5 bohr: cutoff L (bohr) | bare | screening | difference
10 | 7.379008 | 6.647986 | 0.731022
100 | 11.982942 | 11.250587 | 0.732354
1000 | 16.588099 | 15.855732 | 0.732368
Limit ln(1+3a^2/r^2) = 0.732368
small-r form / integral at r = 0.01 bohr: 0.999953
large-r form / integral at r = 10 bohr: 1.001349
Electron fraction inside r = 0.5 bohr: 0.480769
Force at 0.5 bohr, Gauss: 19.471154 hartree/bohr
Force at 0.5 bohr, impulses: 19.471154 hartree/bohr
r (bohr) | opposite atom | midway | average U (hartree)
0.5 | 46.04089 | 0.32167 | 6.86595
1.0 | 8.49474 | 0.30175 | 2.24078
2.0 | 1.24881 | 0.23999 | 0.61237
4.0 | 0.19193 | 0.12564 | 0.15688
x=R/a | screening TF | Lindhard || row d*U/(Z1*Z2) TF | Lindhard
0.5 | 0.6070 | 0.7226 || 2.2970 | 2.5649
1.0 | 0.4240 | 0.5000 || 1.3284 | 1.3863
2.0 | 0.2430 | 0.2441 || 0.6397 | 0.5596
5.0 | 0.0788 | 0.0551 || 0.1713 | 0.1133
10.0 | 0.0243 | 0.0147 || 0.0474 | 0.0296
Largest screening difference for x from 0 to 20: 0.1162
Ions start at r = 3.0 bohr, 12 phases per case
fast, small angle: E = 20000 hartree = 544.2 keV
  sin(psi_1) = 0.03062, sin(psi) = 0.01531, psi = 0.877 deg
  E_perp = 4.9646 hartree, d*sin(psi) = 0.1225 bohr
  continuum r_min = 0.6219 bohr; discrete 0.6214 to 0.6229 bohr
  ions crossing the row: 0
slow, same E_perp: E = 500 hartree = 13.6 keV
  sin(psi_1) = 0.19365, sin(psi) = 0.09682, psi = 5.556 deg
  E_perp = 4.9646 hartree, d*sin(psi) = 0.7746 bohr
  continuum r_min = 0.6219 bohr; discrete 0.5694 to 0.6832 bohr
  ions crossing the row: 0
fast, large angle: E = 20000 hartree = 544.2 keV
  sin(psi_1) = 0.03062, sin(psi) = 0.04593, psi = 2.632 deg
  E_perp = 42.4646 hartree, d*sin(psi) = 0.3674 bohr
  continuum r_min = 0.0543 bohr; discrete 0.0085 to 0.0883 bohr
  ions crossing the row: 0
Traceback (most recent call last):
  File "check.py", line 222, in <module>
    assert np.any(steep == 0)
AssertionError
```

The author's reading of the failure: The physical expectation behind the failed test was wrong: at 1.5 times the angle scale every ion is still turned back, although the turning distances (0.0085 to 0.0883 bohr) scatter widely about the continuum value of 0.0543 bohr. That case is kept with its parameters unchanged, but its crossing test is replaced by tests of what does happen there: no ion crosses, and the largest deviation from the continuum distance exceeds 50 percent. The crossing test moves to a new, steeper case at twice the angle scale, where a rough impulse estimate says that ions can pass between neighbouring atoms before being turned. All other tests and tolerances are unchanged, and the program now also prints the largest deviation for each case.

Repair:

```diff
@@ -197,7 +197,8 @@
 outcomes = {}
 print(f"Ions start at r = {start_r} bohr, {len(phases)} phases per case")
-for name, energy, ratio in (("fast, small angle", 20000.0, 0.5),
-                            ("slow, same E_perp", 500.0, 0.5),
-                            ("fast, large angle", 20000.0, 1.5)):
+for name, energy, ratio in (("fast, 0.5 scale", 20000.0, 0.5),
+                            ("slow, 0.5 scale", 500.0, 0.5),
+                            ("fast, 1.5 scale", 20000.0, 1.5),
+                            ("fast, 2.0 scale", 20000.0, 2.0)):
     sine_scale = np.sqrt(2 * ZZ / (energy * d))
     sine = ratio * sine_scale
@@ -211,17 +212,23 @@
           f"psi = {np.degrees(np.arcsin(sine)):.3f} deg")
     print(f"  E_perp = {E_perp:.4f} hartree, d*sin(psi) = {d*sine:.4f} bohr")
-    print(f"  continuum r_min = {r_min:.4f} bohr; discrete "
-          f"{found.min():.4f} to {found.max():.4f} bohr")
+    turning = found[found > 0]
+    summary = "no ion turned"
+    if len(turning):
+        deviation = 100 * np.max(np.abs(turning / r_min - 1))
+        summary = (f"discrete {turning.min():.4f} to {turning.max():.4f} "
+                   f"bohr, largest deviation {deviation:.2f} percent")
+    print(f"  continuum r_min = {r_min:.4f} bohr; {summary}")
     print(f"  ions crossing the row: {np.sum(found == 0)}")
 
-r_min, fast = outcomes["fast, small angle"]
-slow = outcomes["slow, same E_perp"][1]
-steep = outcomes["fast, large angle"][1]
+r_min, fast = outcomes["fast, 0.5 scale"]
+slow = outcomes["slow, 0.5 scale"][1]
+steep_r_min, steep = outcomes["fast, 1.5 scale"]
+steepest = outcomes["fast, 2.0 scale"][1]
 assert np.max(np.abs(fast / r_min - 1)) < 0.02
 assert np.ptp(slow) > 5 * np.ptp(fast)
-assert np.any(steep == 0)
-print(f"Largest fast small-angle deviation from continuum: "
-      f"{100*np.max(np.abs(fast/r_min - 1)):.3f} percent")
-print(f"Row potential at that r_min: opposite atom "
+assert np.all(steep > 0)
+assert np.max(np.abs(steep / steep_r_min - 1)) > 0.5
+assert np.any(steepest == 0)
+print(f"Row potential at r = {r_min:.4f} bohr: opposite atom "
       f"{row_potential(r_min, 0):.3f}, midway "
       f"{row_potential(r_min, d/2):.3f} hartree")
```

The mended program passes:

```
Z1 = 5, Z2 = 15, a = 0.3 bohr, d = 8.0 bohr, b = 0.5196 bohr
Energy scale Z1*Z2/d = 9.3750 hartree
r (bohr) | U integral (hartree) | U formula (hartree) | U (eV)
0.1 | 31.239417 | 31.239417 | 850.068
0.3 | 12.996510 | 12.996510 | 353.653
0.5 | 6.865949 | 6.865949 | 186.832
1.0 | 2.240783 | 2.240783 | 60.975
2.0 | 0.612370 | 0.612370 | 16.663
At r = 0.5 bohr: cutoff L (bohr) | bare | screening | difference
10 | 7.379008 | 6.647986 | 0.731022
100 | 11.982942 | 11.250587 | 0.732354
1000 | 16.588099 | 15.855732 | 0.732368
Limit ln(1+3a^2/r^2) = 0.732368
small-r form / integral at r = 0.01 bohr: 0.999953
large-r form / integral at r = 10 bohr: 1.001349
Electron fraction inside r = 0.5 bohr: 0.480769
Force at 0.5 bohr, Gauss: 19.471154 hartree/bohr
Force at 0.5 bohr, impulses: 19.471154 hartree/bohr
r (bohr) | opposite atom | midway | average U (hartree)
0.5 | 46.04089 | 0.32167 | 6.86595
1.0 | 8.49474 | 0.30175 | 2.24078
2.0 | 1.24881 | 0.23999 | 0.61237
4.0 | 0.19193 | 0.12564 | 0.15688
x=R/a | screening TF | Lindhard || row d*U/(Z1*Z2) TF | Lindhard
0.5 | 0.6070 | 0.7226 || 2.2970 | 2.5649
1.0 | 0.4240 | 0.5000 || 1.3284 | 1.3863
2.0 | 0.2430 | 0.2441 || 0.6397 | 0.5596
5.0 | 0.0788 | 0.0551 || 0.1713 | 0.1133
10.0 | 0.0243 | 0.0147 || 0.0474 | 0.0296
Largest screening difference for x from 0 to 20: 0.1162
Ions start at r = 3.0 bohr, 12 phases per case
fast, 0.5 scale: E = 20000 hartree = 544.2 keV
  sin(psi_1) = 0.03062, sin(psi) = 0.01531, psi = 0.877 deg
  E_perp = 4.9646 hartree, d*sin(psi) = 0.1225 bohr
  continuum r_min = 0.6219 bohr; discrete 0.6214 to 0.6229 bohr, largest deviation 0.17 percent
  ions crossing the row: 0
slow, 0.5 scale: E = 500 hartree = 13.6 keV
  sin(psi_1) = 0.19365, sin(psi) = 0.09682, psi = 5.556 deg
  E_perp = 4.9646 hartree, d*sin(psi) = 0.7746 bohr
  continuum r_min = 0.6219 bohr; discrete 0.5694 to 0.6832 bohr, largest deviation 9.87 percent
  ions crossing the row: 0
fast, 1.5 scale: E = 20000 hartree = 544.2 keV
  sin(psi_1) = 0.03062, sin(psi) = 0.04593, psi = 2.632 deg
  E_perp = 42.4646 hartree, d*sin(psi) = 0.3674 bohr
  continuum r_min = 0.0543 bohr; discrete 0.0085 to 0.0883 bohr, largest deviation 84.25 percent
  ions crossing the row: 0
fast, 2.0 scale: E = 20000 hartree = 544.2 keV
  sin(psi_1) = 0.03062, sin(psi) = 0.06124, psi = 3.511 deg
  E_perp = 75.2771 hartree, d*sin(psi) = 0.4899 bohr
  continuum r_min = 0.0094 bohr; discrete 0.0051 to 0.0394 bohr, largest deviation 320.48 percent
  ions crossing the row: 9
Row potential at r = 0.6219 bohr: opposite atom 28.103, midway 0.318 hartree
PASS
```
